# Why the Energy of a Charged Periodic Slab Grows with Vacuum: a numerical check

```python
"""Energy of a charged sheet in a periodic cell with uniform background.

Result under test: E = q^2 Lz / (24 epsilon0 A), and the same linear growth
for charged slabs of any fixed profile or permittivity when vacuum is added.
q: charge per cell, A: lateral area, Lz: cell length normal to the sheet.
Units: charge in e, length in nm, potential in V, energy in eV.
The independent side is a finite-difference Poisson solver, a reciprocal
sum, an Ewald sum or a diagonalization, as stated at each test.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc

E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9      # V nm
HBAR2_OVER_M = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
STEP = 0.005                                     # grid spacing, nm

# Model inputs; the material values are rough typical ones for HfO2.
side = 1.5
area = side**2
thick = 2.0
eps_relaxed = 20.0
eps_clamped = 5.0
breakdown = 5.0          # MV/cm
gap = 5.5                # eV
binding = 4.0            # eV, electron on a negative slab
width = 0.2              # nm, rms width of the defect charge along z
near_surface = 0.9       # nm from the slab centre


def sheet_energy(length, charge=1.0):
    return charge**2 * E_OVER_EPS0 * length / (24 * area)


def slab_energy(length, z0, eps):
    """Closed form: unit sheet at z0 in a dielectric slab centred at 0."""
    k = 1 - 1 / eps
    right, left = thick / 2 - z0, thick / 2 + z0
    s1 = (right - left) / 2 - (right**2 - left**2) / (2 * length)
    s2 = sum(length / 3 * (1 / 8 - (0.5 - x / length)**3)
             for x in (right, left))
    bracket = length / 12 - k * s2 - k**2 * s1**2 / (length - k * thick)
    return E_OVER_EPS0 / (2 * area) * bracket


def grid(length):
    n = int(round(length / STEP))
    return (np.arange(n) - n // 2) * STEP


def sheet_on_grid(length, z0=0.0, charge=1.0):
    nodes = np.zeros(len(grid(length)))
    nodes[(len(nodes) // 2 + int(round(z0 / STEP))) % len(nodes)] = charge
    return nodes


def poisson(length, charges, eps=1.0):
    """Periodic finite-volume solution; returns energy and potential."""
    z = grid(length)
    total = charges - charges.sum() / len(z)     # add uniform background
    face = np.where(np.abs(z + STEP / 2) < thick / 2, eps, 1.0) / STEP
    band = np.zeros((3, len(z) - 1))             # node 0 is held at 0 V
    band[0, 1:] = -face[1:-1]
    band[1] = face[:-1] + face[1:]
    band[2, :-1] = -face[1:-1]
    phi = np.zeros(len(z))
    phi[1:] = solve_banded((1, 1), band, E_OVER_EPS0 * total[1:] / area)
    return 0.5 * total @ phi, phi - phi.mean()


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Bare sheet: reciprocal sum (cut-off error about 3e-6) and Poisson solver.
for length in (4.0, 10.0):
    g = 2 * np.pi * np.arange(1, 200001) / length
    plane_wave = E_OVER_EPS0 / (2 * area * length) * 2 * np.sum(1 / g**2)
    assert close(plane_wave, sheet_energy(length), 1e-5)
    energy, phi = poisson(length, sheet_on_grid(length))
    assert close(energy, sheet_energy(length), 1e-5)
    z = grid(length)
    shape = length / 12 - np.abs(z) / 2 + z**2 / (2 * length)
    expected = E_OVER_EPS0 / area * shape
    assert np.max(np.abs(phi - expected)) < 1e-4 * expected.max()

# Arbitrary signed, asymmetric planar profile, and a uniform charged slab.
for length in (6.0, 12.0):
    z = grid(length)
    f = np.exp(-(z - 0.3)**2 / 0.08) - 0.4 * np.exp(-(z + 0.5)**2 / 0.045)
    f /= f.sum()
    distance = f @ np.abs(z[:, None] - z[None, :]) @ f
    variance = f @ z**2 - (f @ z)**2
    formula = E_OVER_EPS0 / (2 * area) * (
        length / 12 - distance / 2 + variance / length)
    assert close(poisson(length, f)[0], formula, 1e-4)
    f = np.where(np.abs(z) < thick / 2 - STEP / 2, 1.0, 0.0)
    f[np.abs(np.abs(z) - thick / 2) < STEP / 2] = 0.5
    f /= f.sum()
    formula = E_OVER_EPS0 * (length - thick)**2 / (24 * area * length)
    assert close(poisson(length, f)[0], formula, 1e-4)

# Dielectric slab: closed form, then slope and constant at large length.
# The grid error is of order (STEP/length)^2 over the screened energy.
unit = E_OVER_EPS0 / (24 * area)
for eps in (eps_clamped, eps_relaxed):
    for z0 in (0.0, near_surface):
        numeric = {}
        for length in (4.0, 10.0, 40.0, 80.0):
            numeric[length] = poisson(
                length, sheet_on_grid(length, z0), eps)[0]
            assert close(numeric[length], slab_energy(length, z0, eps), 1e-4)
        assert close((numeric[80.0] - numeric[40.0]) / 40, unit, 0.01)
        limit = -3 * (1 - 1 / eps) * thick
        rest40 = abs(numeric[40.0] / unit - 40 - limit)
        rest80 = abs(numeric[80.0] / unit - 80 - limit)
        assert rest80 < 0.2 and rest80 < 0.6 * rest40


def ewald(length, alpha):
    """Unit point charge in a side x side x length cell with background."""
    volume = area * length
    n = np.arange(-6, 7)
    m = np.arange(-45, 46)
    x, y, w = np.meshgrid(n, n, n, indexing="ij")
    r = np.sqrt((side * x)**2 + (side * y)**2 + (length * w)**2).ravel()
    r = r[r > 0]
    x, y, w = np.meshgrid(n, n, m, indexing="ij")
    g2 = ((2 * np.pi / side)**2 * (x**2 + y**2)
          + (2 * np.pi * w / length)**2).ravel()
    g2 = g2[g2 > 0]
    total = np.sum(erfc(alpha * r) / r)
    total += 4 * np.pi / volume * np.sum(np.exp(-g2 / (4 * alpha**2)) / g2)
    total -= 2 * alpha / np.sqrt(np.pi) + np.pi / (alpha**2 * volume)
    return E_OVER_EPS0 / (4 * np.pi) * total / 2


# Point charges: the lateral part must not depend on the cell length.
assert close(ewald(6.0, 1.5), ewald(6.0, 1.8), 1e-8)
lateral = [ewald(x, 1.5) - sheet_energy(x) for x in (4.0, 6.0, 10.0)]
assert max(lateral) - min(lateral) < 1e-5
lateral_vacuum = lateral[-1]


def surface_drop(length):
    """Potential drop from slab surface to mid-vacuum, centred sheet."""
    return E_OVER_EPS0 * (length - thick)**2 / (8 * area * length)


def zero_point(length):
    return 0.5 * np.sqrt(HBAR2_OVER_M * E_OVER_EPS0 / (area * length))


# Negative slab: drop, energy gained per unit charge when a small fraction
# of the charge spills, and vacuum-well level.
length = 8.0
negative = sheet_on_grid(length, charge=-1.0)
base, phi = poisson(length, negative, eps_relaxed)
centre = len(phi) // 2
surface = centre + int(round(thick / 2 / STEP))
assert close(phi[0] - phi[surface], surface_drop(length), 1e-4)
fraction = 1e-3
moved = (1 - fraction) * negative
moved[0] -= fraction
gain = (base - poisson(length, moved, eps_relaxed)[0]) / fraction
v = (1 - thick / length)**2
full_drop = E_OVER_EPS0 * length / (8 * area) * (v + (1 - v) / eps_relaxed)
assert close(gain, full_drop, 5e-3)      # error is first order in the fraction
half = int(round((length - thick) / 2 / STEP))
well = -np.roll(phi, centre)[centre - half + 1:centre + half]
hop = HBAR2_OVER_M / (2 * STEP**2)
level = eigh_tridiagonal(well + 2 * hop, -hop * np.ones(len(well) - 1),
                         eigvals_only=True, select="i",
                         select_range=(0, 0))[0]
assert close(level - well.min(), zero_point(length), 0.01)

onset_plain = brentq(lambda x: surface_drop(x) - binding, 2.1, 50)
onset = brentq(lambda x: surface_drop(x) - binding - zero_point(x), 2.1, 50)

# Field beside a central sheet in the slab, from solver and Gauss's law.
positive_phi = poisson(10.0, sheet_on_grid(10.0), eps_relaxed)[1]
c = len(positive_phi) // 2
field_numeric = (positive_phi[c] - positive_phi[c + 1]) / STEP * 10
field_vacuum = E_OVER_EPS0 / (2 * area) * 10         # MV/cm
assert close(field_numeric, field_vacuum / eps_relaxed, 2e-3)


def slab_bending(length, eps):
    """Potential drop from slab centre to slab surface, centred sheet."""
    return E_OVER_EPS0 * length / (8 * area * eps) * (
        1 - (1 - thick / length)**2)


s = c + int(round(thick / 2 / STEP))
assert close(positive_phi[c] - positive_phi[s],
             slab_bending(10.0, eps_relaxed), 1e-4)

# Finite width: laterally uniform Gaussian sheet in a homogeneous medium,
# leading constant. It is no correction to the point-charge energy: for a
# compact Gaussian charge the laterally varying terms cancel it, and only
# q^2 width^2 / (2 epsilon0 A Lz) remains.
width_shift = -E_OVER_EPS0 / (4 * area) * 2 * width / np.sqrt(np.pi)
z = grid(40.0)
f = np.exp(-z**2 / (2 * width**2))
f /= f.sum()
assert close(poisson(40.0, f)[0] - sheet_energy(40.0), width_shift, 0.02)

print(f"e/epsilon0 = {E_OVER_EPS0:.4f} V nm")
print(f"lateral side = {side:.2f} nm, area = {area:.3f} nm2")
print(f"slab thickness = {thick:.2f} nm")
print(f"permittivity, relaxed ions (rough) = {eps_relaxed:.0f}")
print(f"permittivity, clamped ions (rough) = {eps_clamped:.0f}")
print(f"near-surface sheet: {near_surface:.2f} nm from slab centre")
print(f"sheet charge = {const.e / (area * 1e-18) * 100:.3f} uC/cm2")
print(f"slope for charge e = {unit:.4f} eV/nm")
print(f"slope for charge 2e = {sheet_energy(1.0, 2.0):.4f} eV/nm")
print("Bare sheet, Lz = 10 nm:")
print(f"  potential at sheet = {E_OVER_EPS0 * 10 / (12 * area):.3f} V")
print(f"  drop to midplane = {E_OVER_EPS0 * 10 / (8 * area):.3f} V")
print(f"  energy, formula = {sheet_energy(10.0):.5f} eV")
print(f"  energy, solver = "
      f"{poisson(10.0, sheet_on_grid(10.0))[0]:.5f} eV")
print("Energies in eV; columns: Lz (nm), bare sheet,")
print("  central eps 20, near-surface eps 20, central eps 5")
for x in (4.0, 6.0, 8.0, 10.0, 20.0, 40.0):
    print(f"  {x:4.0f} {sheet_energy(x):8.4f}"
          f" {slab_energy(x, 0.0, eps_relaxed):8.4f}"
          f" {slab_energy(x, near_surface, eps_relaxed):8.4f}"
          f" {slab_energy(x, 0.0, eps_clamped):8.4f}")
print("Cost of the next 1 nm of vacuum, central, eps 20:")
for x in (4.0, 10.0, 20.0, 40.0):
    cost = (slab_energy(x + 1, 0.0, eps_relaxed)
            - slab_energy(x, 0.0, eps_relaxed))
    print(f"  from Lz = {x:.0f} nm: {cost:.4f} eV")
for eps in (eps_relaxed, eps_clamped):
    print(f"large-Lz constant, eps {eps:.0f} = "
          f"{-3 * (1 - 1 / eps) * thick * unit:.4f} eV")
print("Effects outside the sheet model:")
print(f"  lateral point-charge term, vacuum = {lateral_vacuum:.4f} eV")
print(f"  same over eps 20 (estimate, central, zero: bulk self-energy) = "
      f"{lateral_vacuum / eps_relaxed:.4f} eV")
print(f"  its spread, Lz 4 to 10 nm = {max(lateral) - min(lateral):.1e} eV")
print(f"  rms charge width (assumed) = {width:.2f} nm")
print(f"  width shift, uniform sheet only, vacuum = {width_shift:.4f} eV")
print(f"  same over eps 20 (estimate) = {width_shift / eps_relaxed:.4f} eV")
print(f"  field beside bare sheet = {field_vacuum:.2f} MV/cm")
for eps in (eps_relaxed, eps_clamped):
    print(f"  slab field, central sheet, eps {eps:.0f} = {field_vacuum / eps:.2f} MV/cm")
    print(f"  slab bending, central sheet, eps {eps:.0f}, Lz 10 nm = "
          f"{slab_bending(10.0, eps):.3f} V")
print(f"  breakdown field (rough) = {breakdown:.0f} MV/cm")
print(f"  band gap (rough) = {gap:.1f} eV")
print("Negative slab, charge -e, central sheet:")
print(f"  electron binding energy (rough) = {binding:.1f} eV")
print(f"  surface-to-midplane drop, Lz 8 nm = {surface_drop(8.0):.3f} V")
print(f"  spilling onset, no zero-point = {onset_plain:.2f} nm")
print(f"  zero-point energy at onset = {zero_point(onset):.3f} eV")
print(f"  spilling onset with zero-point = {onset:.2f} nm")
print("all assertions hold")
```

It prints:

```
e/epsilon0 = 18.0951 V nm
lateral side = 1.50 nm, area = 2.250 nm2
slab thickness = 2.00 nm
permittivity, relaxed ions (rough) = 20
permittivity, clamped ions (rough) = 5
near-surface sheet: 0.90 nm from slab centre
sheet charge = 7.121 uC/cm2
slope for charge e = 0.3351 eV/nm
slope for charge 2e = 1.3404 eV/nm
Bare sheet, Lz = 10 nm:
  potential at sheet = 6.702 V
  drop to midplane = 10.053 V
  energy, formula = 3.35095 eV
  energy, solver = 3.35095 eV
Energies in eV; columns: Lz (nm), bare sheet,
  central eps 20, near-surface eps 20, central eps 5
     4   1.3404   0.2262   0.2630   0.4021
     6   2.0106   0.6665   0.6916   0.8787
     8   2.6808   1.2084   1.2275   1.4409
    10   3.3509   1.7974   1.8127   2.0427
    20   6.7019   4.9765   4.9842   5.2489
    40  13.4038  11.5877  11.5915  11.8744
Cost of the next 1 nm of vacuum, central, eps 20:
  from Lz = 4 nm: 0.2014 eV
  from Lz = 10 nm: 0.3048 eV
  from Lz = 20 nm: 0.3266 eV
  from Lz = 40 nm: 0.3328 eV
large-Lz constant, eps 20 = -1.9100 eV
large-Lz constant, eps 5 = -1.6085 eV
Effects outside the sheet model:
  lateral point-charge term, vacuum = -1.8721 eV
  same over eps 20 (estimate, central, zero: bulk self-energy) = -0.0936 eV
  its spread, Lz 4 to 10 nm = 2.0e-07 eV
  rms charge width (assumed) = 0.20 nm
  width shift, uniform sheet only, vacuum = -0.4537 eV
  same over eps 20 (estimate) = -0.0227 eV
  field beside bare sheet = 40.21 MV/cm
  slab field, central sheet, eps 20 = 2.01 MV/cm
  slab bending, central sheet, eps 20, Lz 10 nm = 0.181 V
  slab field, central sheet, eps 5 = 8.04 MV/cm
  slab bending, central sheet, eps 5, Lz 10 nm = 0.724 V
  breakdown field (rough) = 5 MV/cm
  band gap (rough) = 5.5 eV
Negative slab, charge -e, central sheet:
  electron binding energy (rough) = 4.0 eV
  surface-to-midplane drop, Lz 8 nm = 4.524 V
  spilling onset, no zero-point = 7.44 nm
  zero-point energy at onset = 0.142 eV
  spilling onset with zero-point = 7.59 nm
all assertions hold
```
